\section*{Oxygen-Molecule Errors in Hafnia Reduction and Silica Formation}

\section{The reaction between solids}

\textbf{Q.} I want to know whether silicon can reduce the hafnia in my gate stack, and at what oxygen pressure silica starts to form beneath it. Common semilocal density functionals such as PBE bind the oxygen molecule too strongly. Does that spoil both answers?

\textbf{A.} Take the reduction first, and write it as a balanced reaction:
\begin{equation}
\mathrm{HfO_2+Si\;\rightarrow\;Hf+SiO_2}.
\label{eq:reaction}
\end{equation}
Let $E(X)$ be the energy of phase $X$ per formula unit, including zero-point motion but no thermal energy. The reaction energy is products minus reactants:
\begin{equation}
\Delta E=E(\mathrm{Hf})+E(\mathrm{SiO_2})-E(\mathrm{HfO_2})-E(\mathrm{Si}).
\label{eq:direct}
\end{equation}
No oxygen molecule appears. Oxygen leaves one solid and enters another, so the energy of the free molecule is not needed.

\textbf{Q.} But I work from tabulated formation energies, and each of those contains O$_2$.

\textbf{A.} Each contains it once. For $M=\mathrm{Si}$ or Hf,
\begin{equation}
F(M\mathrm{O_2})=E(M\mathrm{O_2})-E(M)-E(\mathrm{O_2}).
\label{eq:formation}
\end{equation}
Subtract the hafnia value from the silica value:
\begin{align}
F(\mathrm{SiO_2})-F(\mathrm{HfO_2})
&=E(\mathrm{SiO_2})-E(\mathrm{Si})-E(\mathrm{O_2})\nonumber\\
&\quad-E(\mathrm{HfO_2})+E(\mathrm{Hf})+E(\mathrm{O_2})\nonumber\\
&=\Delta E .
\label{eq:difference}
\end{align}
The two molecular energies have opposite signs and equal coefficients, because both oxides hold two oxygen atoms per metal atom. The cancellation follows from oxygen balance. It does not require the molecular error to be small.

\textbf{Q.} Then is the calculated reduction energy free of functional error?

\textbf{A.} No. Let a functional give $E(X)+e(X)$ for each solid and $E(\mathrm{O_2})+\delta$ for the molecule. Inserting these in Eq.~\eqref{eq:direct} gives the error
\begin{equation}
\delta(\Delta E)=e(\mathrm{Hf})+e(\mathrm{SiO_2})-e(\mathrm{HfO_2})-e(\mathrm{Si}).
\label{eq:reactionerror}
\end{equation}
The molecular error $\delta$ is absent, but the errors of the four solids remain. They cancel only as far as the functional errs equally in turning each element into its oxide. Nothing in the oxygen balance guarantees that.

There is a second condition: both formation energies must use the same $E(\mathrm{O_2})$. Suppose the silica value is measured, while the hafnia value is calculated with the faulty molecule and otherwise perfect solids. By Eq.~\eqref{eq:formation} the hafnia value becomes $F(\mathrm{HfO_2})-\delta$, and the mixed difference is
\begin{equation}
F(\mathrm{SiO_2})-[F(\mathrm{HfO_2})-\delta]=\Delta E+\delta .
\label{eq:mixed}
\end{equation}
The whole molecular error has returned.

\section{From chemical potential to pressure}

\textbf{Q.} Why does the same argument not protect the pressure at which silica forms?

\textbf{A.} Because the gas is now a reactant:
\begin{equation}
\mathrm{Si+O_2\;\rightleftharpoons\;SiO_2}.
\end{equation}
Let $\mu$ be the chemical potential of O$_2$ per molecule. I take pure solids, neglect their thermal vibrations for now, and drop their $pV$ terms. Converting one silicon atom to silica then changes the free energy by
\begin{equation}
\Delta G=E(\mathrm{SiO_2})-E(\mathrm{Si})-\mu .
\end{equation}
Silica is favoured when $\Delta G<0$. The boundary lies at
\begin{equation}
\mu_{\rm eq}=E(\mathrm{SiO_2})-E(\mathrm{Si}).
\label{eq:mueq}
\end{equation}
Even this boundary does not contain $E(\mathrm{O_2})$. The two solids fix the absolute chemical potential at which they coexist. The molecule enters when you ask which pressure of real gas supplies that chemical potential.

\textbf{Q.} Show me that conversion.

\textbf{A.} For $N$ identical ideal-gas molecules in volume $V$, the partition function is $q^N/N!$, apart from the ground-level energy $E(\mathrm{O_2})$ of each molecule. With Stirling's formula the free energy is $NE(\mathrm{O_2})-kT(N\ln q-N\ln N+N)$. Its derivative with respect to $N$ is
\begin{equation}
\mu=E(\mathrm{O_2})-kT\ln\frac{q}{N}.
\end{equation}
Write $q=Vq_{\rm int}/\lambda^3$. In atomic units, where $\hbar=1$, the thermal wavelength is $\lambda=\sqrt{2\pi/(mkT)}$ for a molecule of mass $m$. Since $V/N=kT/p$,
\begin{align}
\mu&=E(\mathrm{O_2})-kT\ln\frac{kT\,q_{\rm int}}{p\,\lambda^3}\nonumber\\
&=E(\mathrm{O_2})+\phi(T)+kT\ln\frac{p}{p_0},
\label{eq:gas}\\
\phi(T)&=-kT\ln\frac{kT\,q_{\rm int}}{p_0\lambda^3}.
\end{align}
The second line follows from $1/p=(1/p_0)(p_0/p)$. I use $p_0=1$ Torr.

The internal factor is a product of spin, rotation and vibration:
\begin{equation}
q_{\rm int}=3\times\frac{2IkT}{2}\times\frac{1}{1-e^{-\omega/kT}} .
\end{equation}
The 3 counts the states of the spin triplet. $I$ is the moment of inertia, and the 2 in the denominator is the symmetry number of two identical nuclei. $\omega$ is the vibrational quantum. Rotation is treated classically and vibration as harmonic.

Setting Eq.~\eqref{eq:gas} equal to Eq.~\eqref{eq:mueq} gives
\begin{align}
kT\ln\frac{p_{\rm Si}}{p_0}
&=E(\mathrm{SiO_2})-E(\mathrm{Si})-E(\mathrm{O_2})-\phi\nonumber\\
&=F(\mathrm{SiO_2})-\phi ,
\label{eq:pressure}
\end{align}
where $p_{\rm Si}$ is the Si/SiO$_2$ coexistence pressure. Putting in the functional errors, with $T$ and $\phi$ held fixed,
\begin{equation}
\delta(kT\ln p_{\rm Si})=e(\mathrm{SiO_2})-e(\mathrm{Si})-\delta .
\label{eq:pressureerror}
\end{equation}
If the molecule alone is wrong, the pressure is multiplied by $e^{-\delta/kT}$. Overbinding makes $\delta$ negative, so the predicted pressure is too high. Oxygen appears too comfortable as a gas, and more of it seems necessary to drive it into the solid.

\textbf{Q.} How can one pressure be wrong while the reduction energy, which also compares oxides, is right?

\textbf{A.} Apply Eq.~\eqref{eq:pressure} to hafnium, and call its coexistence pressure $p_{\rm Hf}$. Subtracting the two equations removes $\phi$:
\begin{equation}
kT\ln\frac{p_{\rm Si}}{p_{\rm Hf}}=F(\mathrm{SiO_2})-F(\mathrm{HfO_2})=\Delta E .
\label{eq:ratio}
\end{equation}
The reduction energy measures the distance between two boundaries on a logarithmic pressure axis. An O$_2$ error moves both boundaries by the same amount and leaves the distance alone.

\section{What counts as the molecular error}

\textbf{Q.} Total energies have arbitrary zeros. Error relative to what?

\textbf{A.} The question matters, because $\delta$ alone has no meaning until a zero is chosen. Add a constant $c$ to the calculated energy of every oxygen atom, wherever it sits, and leave the true energies alone. Then $\delta$ becomes $\delta+2c$, and each oxide error also grows by $2c$. In Eq.~\eqref{eq:pressureerror} the change is $2c-2c=0$. In Eq.~\eqref{eq:reactionerror} the two oxides cancel each other. Both predictions are unaffected.

I take free atoms as the zero. If $D$ is the well depth of O$_2$, the energy needed to separate it into atoms without zero-point motion, then the ground level of the molecule lies at $-D+\omega/2$. Neglecting the functional's small error in $\omega/2$ gives
\begin{equation}
\delta=-(D_{\rm functional}-D_{\rm measured}).
\label{eq:delta}
\end{equation}
This isolates the molecule's share. The solids have their own errors relative to free atoms, and these must be added before one can speak of the full error of a calculated oxide.

\textbf{Q.} I have seen a constant added to $E(\mathrm{O_2})$ so that calculated oxide formation energies agree with measurement. Does that repair both predictions?

\textbf{A.} It can repair the pressure, but it cannot change the reduction energy. Let the added constant be $a$. The error of each formation energy becomes
\begin{equation}
e(M\mathrm{O_2})-e(M)-\delta-a .
\end{equation}
If $e(M\mathrm{O_2})-e(M)$ has the same value $\varepsilon$ for both metals, the choice $a=\varepsilon-\delta$ removes both errors. The constant then contains an oxide error as well as the molecular one. If the two values differ, no single $a$ removes both, and their difference stays in $\Delta E$ whatever $a$ is.

\section{Numbers for an anneal at 1000 K}

\textbf{Q.} How large is the effect for a real functional?

\textbf{A.} With the def2-TZVP basis and a bond length of 1.22 \AA, PBE gives a well depth of 6.25 eV. The measured depth is roughly 5.2 eV, so Eq.~\eqref{eq:delta} gives
\begin{equation}
\delta_{\rm PBE}=-(6.25-5.2)\ \mathrm{eV}=-1.05\ \mathrm{eV}.
\end{equation}
RPBE gives 5.81 eV and $\delta=-0.61$ eV.

At 1000 K, $kT=0.0862$ eV, and one decade of pressure is worth $kT\ln10=0.198$ eV. With the solids held fixed, the PBE molecule therefore raises the predicted pressure by $1.05/0.198=5.3$ decades, a factor of about $2\times10^5$. The RPBE molecule raises it by 3.1 decades. A full change of functional would also change the solids.

The basis matters at a smaller level. Going from def2-SVP to def2-TZVP lowers the PBE depth by 0.19 eV, or about 0.9 decade. The larger def2-QZVP basis lowers it by a further 0.03 eV or so, about 0.1 decade. The measured depth is rounded too, so the second decimal of $\delta$ is not settled. With the def2-QZVP depth of 6.22 eV and a measured depth between 5.20 and 5.23 eV, the PBE shift is 5.0 to 5.1 decades, a factor nearer $10^5$. The pressures below that carry the PBE error are therefore good only to about a factor of two within this model.

\textbf{Q.} And the pressures themselves?

\textbf{A.} I use rough measured formation energies of $-9.4$ eV for silica and $-12$ eV for hafnia, and treat them as exact in the arithmetic. PBE gives a vibrational quantum of 0.192 eV, and the gas formula then gives $\phi=-2.77$ eV. Summing the rotational and vibrational levels directly gives the same value. For silica,
\begin{equation}
kT\ln\frac{p_{\rm Si}}{p_0}=-9.4+2.77=-6.63\ \mathrm{eV}.
\end{equation}
Dividing by 0.1984 eV, the value of a decade with one more digit, gives $-33.4$ decades, or $p_{\rm Si}\approx4\times10^{-34}$ Torr. With the PBE molecular error it becomes $7\times10^{-29}$ Torr. The hafnia boundary moves from $3\times10^{-47}$ to $6\times10^{-42}$ Torr.

The reduction energy is
\begin{equation}
\Delta E=-9.4-(-12.0)=2.6\ \mathrm{eV}.
\end{equation}
It is positive, so silicon does not reduce hafnia to hafnium metal in this model. As a test, the two boundaries were also located by searching for the mixture of Si, SiO$_2$, Hf and HfO$_2$ with the lowest free energy in contact with the faulty gas. Their ratio again gives 2.60 eV through Eq.~\eqref{eq:ratio}. Mixing measured silica with hafnia that carries the PBE molecular error gives $-9.4+10.95=1.55$ eV, as Eq.~\eqref{eq:mixed} predicts.

\textbf{Q.} My chamber never reaches $10^{-34}$ Torr. Does the five-decade error matter to me?

\textbf{A.} It does not change the sign of the driving force for silica. Take a rough residual oxygen pressure of $10^{-6}$ Torr. Then $kT\ln(p/p_0)=-6\times0.198=-1.19$ eV, and
\begin{equation}
\Delta G=-9.4-(-2.77-1.19)=-5.44\ \mathrm{eV}.
\end{equation}
With the PBE molecule it is $-4.39$ eV, still strongly negative. The tiny equilibrium pressure is best read as a measure of oxygen chemical potential. The error becomes decisive when the potential is specified as an O$_2$ pressure and lies less than about 1 eV above the boundary: silica then forms, but the PBE molecule predicts that it does not. If a reducing layer and its oxide set the potential instead, the comparison is again between solids, and $\delta$ drops out.

\section{Silicide and volatile SiO}

\textbf{Q.} Hafnium next to silicon could form a silicide instead of metal. Does the cancellation survive?

\textbf{A.} Yes. The reaction is
\begin{equation}
\mathrm{HfO_2+3Si\;\rightarrow\;HfSi_2+SiO_2},
\end{equation}
again without O$_2$. Forming HfSi$_2$ from its elements releases roughly 2 eV, so the reaction energy falls from 2.6 to about 0.6 eV. The inputs are too rough to make the sign of that remainder secure.

If it is positive, there is a pressure window in which hafnia touches silicon with neither silica nor silicide, provided no other phase intervenes. One does: the silicate HfSiO$_4$ lies roughly 0.2 eV per formula unit below HfO$_2$ plus SiO$_2$ in enthalpy, and in this cold-solid model it would lower the upper edge by about one decade. The width derived here ignores it. Its lower edge $p_{\rm sil}$ belongs to $\mathrm{HfO_2+2Si\rightleftharpoons HfSi_2+O_2}$. Balancing free energies there gives
\begin{equation}
kT\ln\frac{p_{\rm sil}}{p_0}=F(\mathrm{HfO_2})-F(\mathrm{HfSi_2})-\phi .
\end{equation}
Subtracting this from Eq.~\eqref{eq:pressure} gives the width of the window:
\begin{equation}
kT\ln\frac{p_{\rm Si}}{p_{\rm sil}}
=F(\mathrm{SiO_2})+F(\mathrm{HfSi_2})-F(\mathrm{HfO_2})\approx0.6\ \mathrm{eV}.
\end{equation}
That is about three decades for these rounded inputs. Hafnia values between $-11.6$ and $-11.9$ eV and silicide values between $-1.7$ and $-2.2$ eV give widths from about zero to 0.7 eV. An O$_2$ error shifts the position of the window but not its width.

\textbf{Q.} On bare silicon, oxygen at low pressure can etch the surface instead of growing oxide. Is that threshold your $p_{\rm Si}$?

\textbf{A.} No. Etching proceeds through volatile SiO, and its threshold is a balance of flows. Where Si and SiO$_2$ coexist, $\mathrm{Si+SiO_2\rightleftharpoons2SiO}$ requires
\begin{equation}
2\mu(\mathrm{SiO})=E(\mathrm{SiO_2})+E(\mathrm{Si}),
\end{equation}
with vibrational free energies added to the solids when they are warm. The energy of O$_2$ is absent, so $\delta$ does not alter the SiO pressure $p_{\rm SiO}$ at coexistence. Errors in the solids and in SiO itself do.

A gas at pressure $p$ sends $p/\sqrt{2\pi mkT}$ molecules through unit area per unit time. Suppose every arriving O$_2$ reacts and SiO leaves at its equilibrium evaporation rate without returning. Each O$_2$ can carry away two silicon atoms as SiO, so at the threshold pressure $p^*$
\begin{equation}
\frac{2p^*}{\sqrt{m_{\rm O_2}}}=\frac{p_{\rm SiO}}{\sqrt{m_{\rm SiO}}},
\qquad
p^*=\frac{p_{\rm SiO}}{2}\sqrt{\frac{m_{\rm O_2}}{m_{\rm SiO}}}=0.43\,p_{\rm SiO}.
\end{equation}
Below $p^*$ SiO can remove oxygen as fast as it arrives; above it silica can persist. With a rough Einstein estimate of the vibrations of the warm solids included, a rough SiO formation energy of $-1.0$ eV gives $p_{\rm SiO}\approx2\times10^{-7}$ Torr and $p^*\approx10^{-7}$ Torr. Leaving those vibrations out would raise both pressures about two hundredfold. An error of 0.1 eV in the SiO energy moves both by half a decade.

\textbf{Q.} How far should I trust all this for an actual gate stack?

\textbf{A.} The temperature and chamber pressure are meant as rough values for a post-deposition anneal. The model assumes bulk, pure, stoichiometric phases in equilibrium. Warm solids alone change the numbers: a rough Einstein estimate lowers the free energy of silica formation by 0.45 eV and $p_{\rm Si}$ by 2.3 decades, while the reduction energy falls by 0.15 eV. Tabulated heat capacities of silicon and quartz give a somewhat smaller silica shift, about 0.38 eV or 1.9 decades. A real interlayer may be a silicate or a strained thin film. Each 0.1 eV by which its surroundings stabilise a unit of silica lowers the boundary by another half decade. A hafnia film also obstructs the escape of SiO, so the bare-surface threshold cannot be carried over to a covered interface. Where SiO does escape, for example through pinholes, a positive reaction energy for the all-solid reaction is no guarantee of stability: continual removal of the gas can drive $\mathrm{HfO_2+4Si\rightarrow HfSi_2+2SiO}$ forward.

These corrections alter the values, but not where $\delta$ enters. It is absent from energies of oxygen exchange between condensed phases, and present when their oxygen potential is converted to a pressure of O$_2$. The numerical output lists the inputs and results together.

\section*{Computed values}
\begin{verbatim}
Temperature: 1000 K
Thermal energy kT: 0.08617 eV
One decade of pressure: 0.1984 eV
O2 bond length used for well depths: 1.22 angstrom
O2 bond length, PBE minimum: 1.220 angstrom
O2 vibrational quantum, PBE: 0.1924 eV
O2 well depth, PBE/def2-TZVP: 6.246 eV
O2 well depth, RPBE/def2-TZVP: 5.806 eV
O2 well depth, measured (rough input): 5.2 eV
O2 energy error delta, PBE: -1.05 eV
O2 energy error delta, RPBE: -0.61 eV
PBE depth change, def2-SVP to def2-TZVP: -0.186 eV
PBE bond relaxation energy: 0.00000 eV
O2 thermal free energy at 1 Torr: -2.771 eV
Same, by direct sums: -2.771 eV
SiO2 formation energy (rough input): -9.4 eV
HfO2 formation energy (rough input): -12.0 eV
Reduction energy HfO2+Si to Hf+SiO2: 2.60 eV
Same, from pressures with O2 error: 2.60 eV
Same, mixed measured and PBE-O2 data: 1.55 eV
Si/SiO2 pressure, no O2 error: 3.9e-34 Torr
Si/SiO2 pressure, PBE O2 error: 7.3e-29 Torr
Hf/HfO2 pressure, no O2 error: 3.1e-47 Torr
Hf/HfO2 pressure, PBE O2 error: 5.7e-42 Torr
Pressure factor from PBE O2 error: 1.9e+05
Pressure shift, PBE: 5.3 decades
Pressure shift, RPBE: 3.1 decades
Pressure shift per 0.1 eV error: 0.50 decades
All-phase error test: reaction error: -0.958 eV
All-phase error test: kT ln p error: -1.338 eV
Solid vibrations: silica formation change: -0.45 eV
Solid vibrations: pressure change: -2.3 decades
Solid vibrations: reduction energy change: -0.15 eV
HfSi2 formation energy (rough input): -2.0 eV
Reduction energy if HfSi2 forms: 0.6 eV
SiO gas formation energy (rough input): -1.0 eV
SiO pressure over Si+SiO2, warm solids: 2e-07 Torr
O2-to-SiO pressure ratio at flux balance: 0.426
O2 flux threshold on bare Si: 1e-07 Torr
Chamber oxygen pressure (rough input): 1e-06 Torr
Silica free energy in chamber, no O2 error: -5.44 eV
Silica free energy in chamber, PBE O2 error: -4.39 eV
\end{verbatim}
